# Finite drift without longitudinal diffusion: streaming carriers and the Einstein relation: a numerical check

```python
"""Streaming carriers: finite drift, zero long-time longitudinal diffusion.

Result under test: a carrier accelerated from rest to the phonon energy E0,
which then emits instantly and restarts at rest, has drift v0/2, and its
displacement variance stays bounded, so D = lim variance/(2 t) = 0.
Symbols: v0 = speed at E0, T = time to reach v0, L = E0/force = v0*T/2,
tau = mean emission delay above threshold, nu = elastic reversal rate.
The simulation uses units v0 = T = 1, so acceleration = 1 and L = 1/2.
With mass = 1 the phonon energy is 1/2 in these units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20)
L_UNIT = 0.5
CARRIERS = 40000


def fly(start_velocity, duration, tau=0.0, nu=0.0):
    """Follow carriers event by event; return displacement, velocity, emissions."""
    v = np.array(start_velocity, dtype=float)
    n = v.size
    x = np.zeros(n)
    emissions = np.zeros(n)
    left = np.full(n, float(duration))
    while np.any(left > 0):
        wait_emit = np.maximum(1.0 - v, 0.0)
        if tau > 0:
            wait_emit = wait_emit + tau * rng.exponential(size=n)
        if nu > 0:
            wait_reverse = rng.exponential(size=n) / nu
        else:
            wait_reverse = np.full(n, np.inf)
        dt = np.minimum(np.minimum(wait_emit, wait_reverse), left)
        x += v * dt + 0.5 * dt**2
        v += dt
        left -= dt
        emit = dt == wait_emit
        reverse = (dt == wait_reverse) & (np.abs(v) < 1.0) & ~emit
        v[reverse] *= -1.0
        if tau > 0:
            # Energy drops by E0; final direction is forward or backward.
            speed = np.sqrt(np.maximum(v[emit]**2 - 1.0, 0.0))
            v[emit] = speed * rng.choice([-1.0, 1.0], size=speed.size)
        else:
            v[emit] = 0.0
        emissions += emit
    return x, v, emissions


def measure(tau, nu, duration=60.0):
    """Drift and diffusion coefficient from simulated displacements."""
    _, v, _ = fly(rng.random(CARRIERS), 10.0, tau, nu)
    x, _, _ = fly(v, duration, tau, nu)
    return x.mean() / duration, x.var() / (2 * duration)


def diffusion_delay(tau):
    """Derived D for delayed emission without elastic reversal."""
    return L_UNIT**2 * (2 * tau + 3 * tau**2) / (2 * (1 + tau)**3)


def diffusion_reversal(nu):
    """Derived D for elastic reversal with instant emission."""
    return nu * L_UNIT**2 / 3 * (2 + nu) / (1 + nu)**3


# Ideal streaming with uniformly distributed phases.
phases = (np.arange(4000) + 0.5) / 4000
for time in (0.1, 0.5, 0.8, 7.25, 37.3, 60.0):
    x, v, _ = fly(phases, time)
    u = time % 1.0
    variance = L_UNIT**2 / 3 * u**2 * (1 - u)**2
    assert abs(x.var() - variance) < 1e-6
    assert abs(x.mean() / time - 0.5) < 1e-5
    correlation = np.mean((phases - 0.5) * (v - 0.5))
    assert abs(correlation - (1 / 12 - u * (1 - u) / 2)) < 1e-3

# The correlation from trajectories integrates to zero over one period.
lags = (np.arange(100) + 0.5) / 100
corr = [np.mean((phases - 0.5) * (fly(phases, lag)[1] - 0.5)) for lag in lags]
corr_integral = np.mean(corr)
assert abs(corr_integral) < 1e-3

# Worst initial phases reach, and random phase sets respect, the bound.
x, _, _ = fly(np.array([0.0, 0.5]), 10.5)
worst_variance = x.var() / L_UNIT**2
assert abs(worst_variance - 1 / 16) < 1e-10
for _ in range(30):
    skewed = rng.random(50)**rng.uniform(0.2, 5)
    x, _, _ = fly(skewed, rng.uniform(1, 30))
    assert x.var() <= L_UNIT**2 / 16 + 1e-10

# Distance equals L per emission plus the change of kinetic energy / force.
start = rng.random(2000)
x, v, count = fly(start, 30.0, tau=0.05, nu=0.3)
assert np.max(np.abs(x - L_UNIT * count - (v**2 - start**2) / 2)) < 1e-9

# Diffusion, drift and e*D/(differential mobility), by simulation.
# A field factor f changes tau/T to f*tau/T and nu*T to nu*T/f.
tau_test, nu_test, step = 0.05, 0.3, 0.25
drift_tau, D_tau = measure(tau_test, 0.0)
drift_nu, D_nu = measure(0.0, nu_test)
assert abs(D_tau / diffusion_delay(tau_test) - 1) < 0.04
assert abs(D_nu / diffusion_reversal(nu_test) - 1) < 0.04
assert abs(drift_tau - 0.5 / (1 + tau_test)) < 0.001
assert abs(drift_nu - 0.5 / (1 + nu_test)) < 0.001
up, down = np.exp(step), np.exp(-step)
slope_tau = (measure(tau_test * up, 0)[0]
             - measure(tau_test * down, 0)[0]) / (2 * step)
slope_nu = (measure(0, nu_test / up)[0]
            - measure(0, nu_test / down)[0]) / (2 * step)
ratio_tau = 2 * D_tau / slope_tau
ratio_nu = 2 * D_nu / slope_nu
ratio_tau_formula = -(2 + 3 * tau_test) / (2 * (1 + tau_test))
ratio_nu_formula = (2 + nu_test) / (3 * (1 + nu_test))
assert abs(ratio_tau / ratio_tau_formula - 1) < 0.08
assert abs(ratio_nu / ratio_nu_formula - 1) < 0.08

# Low-field check: reversal rate nu means momentum relaxation time 1/(2 nu).
_, v, _ = fly(np.zeros(CARRIERS), 0.2, nu=50.0)
assert abs(v.mean() / (1 / (2 * 50.0)) - 1) < 0.12

# Worked example: rough GaN-like mass, phonon energy and gap in a narrow wire.
# The emission delay is an illustrative value, not an estimate for such a wire.
q, hbar, kB = const.e, const.hbar, const.k
mass_ratio, E0_eV, field = 0.2, 0.092, 2.0e6
temperature, delay, momentum_time = 77.0, 10e-15, 1e-12
gap_eV, breakdown, permittivity, line_density = 3.4, 3e8, 9.0, 1e7
mass, E0 = mass_ratio * const.m_e, E0_eV * q
v0 = np.sqrt(2 * E0 / mass)
T = mass * v0 / (q * field)
L = E0 / (q * field)
drift = L / T
chord_mobility = drift / field
D_lattice = chord_mobility * kB * temperature / q
D_hot = chord_mobility * (E0 / 6) / q
D_lowfield = kB * temperature * momentum_time / mass
D_unit = v0**2 * T
tau_ex, nu_ex = delay / T, T / (2 * momentum_time)
drift_both, D_both = measure(tau_ex, nu_ex)
D_delay = diffusion_delay(tau_ex) * D_unit
D_reverse = diffusion_reversal(nu_ex) * D_unit
watch = 10e-12

# Nonparabolic band E(1+alpha E)=p^2/2m: cycle average of group velocity.
alpha = (1 - mass_ratio)**2 / (gap_eV * q)
p0 = np.sqrt(2 * mass * E0 * (1 + alpha * E0))


def group_velocity(p):
    return p / (mass * np.sqrt(1 + 2 * alpha * p**2 / mass))


drift_np = quad(lambda s: group_velocity(s * p0), 0, 1)[0]
assert abs(drift_np / (E0 / p0) - 1) < 1e-8

absorb = {K: delay * np.exp(E0 / (kB * K)) for K in (77.0, 300.0)}
wire_width = np.sqrt(3 * np.pi**2 * hbar**2 / (2 * mass * E0))
occupation = np.pi * line_density * hbar / (mass * v0)
coulomb = q * line_density / (4 * np.pi * const.epsilon_0 * permittivity)
tunnel = (np.pi * np.sqrt(mass) * (gap_eV * q)**1.5
          / (2 * np.sqrt(2) * hbar * q * field))

print("TESTS (simulation; formula)")
print(f"correlation integral / (v0^2 T): {corr_integral:.1e}")
print(f"worst-phase variance / L^2: {worst_variance:.4f}")
print(f"test tau/T: {tau_test:.2f}; test nu*T: {nu_test:.2f}")
print(f"D/(v0^2 T), delay: {D_tau:.4f}; {diffusion_delay(tau_test):.4f}")
print(f"D/(v0^2 T), reversal: {D_nu:.4f}; {diffusion_reversal(nu_test):.4f}")
print(f"eD/(mu' E0), delay: {ratio_tau:.2f}; {ratio_tau_formula:.2f}")
print(f"eD/(mu' E0), reversal: {ratio_nu:.2f}; {ratio_nu_formula:.2f}")
print("EXAMPLE INPUTS")
print(f"mass: {mass_ratio:.2f} m0")
print(f"phonon energy: {E0_eV*1e3:.0f} meV")
print(f"field: {field/1e5:.0f} kV/cm")
print(f"lattice temperature: {temperature:.0f} K")
print(f"emission delay: {delay*1e15:.0f} fs")
print(f"momentum relaxation time: {momentum_time*1e12:.1f} ps")
print("IDEAL STREAMING")
print(f"threshold speed v0: {v0*100:.3e} cm/s")
print(f"period T: {T*1e15:.1f} fs")
print(f"frequency 1/T: {1e-12/T:.2f} THz")
print(f"distance per cycle L: {L*1e9:.1f} nm")
print(f"drift velocity: {drift*100:.3e} cm/s")
print(f"largest rms spread, uniform phases: {L/np.sqrt(48)*1e9:.2f} nm")
print(f"largest rms spread, any phases: {L/4*1e9:.2f} nm")
print("MISTAKEN EINSTEIN VALUES")
print(f"chord mobility: {chord_mobility*1e4:.0f} cm2/Vs")
print(f"m Var(v) = E0/6: {E0_eV/6*1e3:.2f} meV")
print(f"D, chord mobility and lattice kT: {D_lattice*1e4:.2f} cm2/s")
print(f"D, chord mobility and E0/6: {D_hot*1e4:.2f} cm2/s")
print(f"D, low-field equilibrium: {D_lowfield*1e4:.1f} cm2/s")
print(f"rms spread at {watch*1e12:.0f} ps from E0/6 value: "
      f"{np.sqrt(2*D_hot*watch)*1e9:.0f} nm")
print("WITH RANDOMNESS")
print(f"tau/T: {tau_ex:.4f}; nu*T: {nu_ex:.4f}")
print(f"D, emission delay only: {D_delay*1e4:.2f} cm2/s")
print(f"D, elastic reversal only: {D_reverse*1e4:.2f} cm2/s")
print(f"D, both, simulated: {D_both*D_unit*1e4:.1f} cm2/s")
print(f"sampling error of that D: "
      f"{D_both*D_unit*1e4*np.sqrt(2/CARRIERS):.2f} cm2/s")
print(f"drift, both, simulated: {drift_both*v0*100:.2e} cm/s")
print(f"rms spread at {watch*1e12:.0f} ps, both: "
      f"{np.sqrt(2*D_both*D_unit*watch)*1e9:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"phonon absorption time at 77 K, equal state densities: {absorb[77.0]*1e9:.1f} ns")
print(f"phonon absorption time at 300 K, equal state densities: {absorb[300.0]*1e15:.0f} fs")
print(f"band gap used: {gap_eV:.1f} eV")
print(f"drift change, nonparabolic band, no confinement energy: {(drift_np/drift-1)*100:.2f} %")
print(f"collision broadening hbar/tau: {hbar/delay/q*1e3:.0f} meV")
print(f"square wire width for one subband: below {wire_width*1e9:.1f} nm")
print(f"line density used: {line_density/100:.0e} per cm")
print(f"mean state occupation: {occupation:.3f}")
print(f"relative permittivity used: {permittivity:.0f}")
print(f"Coulomb energy at mean spacing: {coulomb*1e3:.2f} meV")
print(f"rough breakdown field used: {breakdown/1e8:.0f} MV/cm")
print(f"field / breakdown field: {field/breakdown:.4f}")
print(f"interband tunnelling exponent: {tunnel:.0f}")
print("success")
```

Output:

```
TESTS (simulation; formula)
correlation integral / (v0^2 T): -4.2e-06
worst-phase variance / L^2: 0.0625
test tau/T: 0.05; test nu*T: 0.30
D/(v0^2 T), delay: 0.0116; 0.0116
D/(v0^2 T), reversal: 0.0267; 0.0262
eD/(mu' E0), delay: -1.02; -1.02
eD/(mu' E0), reversal: 0.60; 0.59
EXAMPLE INPUTS
mass: 0.20 m0
phonon energy: 92 meV
field: 20 kV/cm
lattice temperature: 77 K
emission delay: 10 fs
momentum relaxation time: 1.0 ps
IDEAL STREAMING
threshold speed v0: 4.023e+07 cm/s
period T: 228.7 fs
frequency 1/T: 4.37 THz
distance per cycle L: 46.0 nm
drift velocity: 2.011e+07 cm/s
largest rms spread, uniform phases: 6.64 nm
largest rms spread, any phases: 11.50 nm
MISTAKEN EINSTEIN VALUES
chord mobility: 1006 cm2/Vs
m Var(v) = E0/6: 15.33 meV
D, chord mobility and lattice kT: 6.67 cm2/s
D, chord mobility and E0/6: 15.42 cm2/s
D, low-field equilibrium: 58.4 cm2/s
rms spread at 10 ps from E0/6 value: 176 nm
WITH RANDOMNESS
tau/T: 0.0437; nu*T: 0.1144
D, emission delay only: 3.79 cm2/s
D, elastic reversal only: 5.39 cm2/s
D, both, simulated: 7.8 cm2/s
sampling error of that D: 0.06 cm2/s
drift, both, simulated: 1.75e+07 cm/s
rms spread at 10 ps, both: 125 nm
NEGLECTED EFFECTS
phonon absorption time at 77 K, equal state densities: 10.5 ns
phonon absorption time at 300 K, equal state densities: 351 fs
band gap used: 3.4 eV
drift change, nonparabolic band, no confinement energy: -0.85 %
collision broadening hbar/tau: 66 meV
square wire width for one subband: below 7.8 nm
line density used: 1e+05 per cm
mean state occupation: 0.045
relative permittivity used: 9
Coulomb energy at mean spacing: 1.60 meV
rough breakdown field used: 3 MV/cm
field / breakdown field: 0.0067
interband tunnelling exponent: 5641
success
```
